# The Debye-Waller term shifts electron levels; the Fan term gives the lifetime: a program that tests the result

```python
"""Result under test: to second order in ionic displacement the Debye-Waller
(DW) term only shifts an electron level; its width is -2 Im(Fan self-energy).

Symbols: N = phonon occupation, x = b + b^dagger, g = linear coupling,
G/2 = coefficient of x^2 in the electron energy, width = hbar/lifetime,
alpha = polar coupling constant. Ring energies are in units of the hopping.
The material part uses eV and nm, with rough GaN-like round parameters.
DW curvature is a chosen model value, not a computed material property.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.sparse import csr_matrix, diags, identity
from scipy.sparse.linalg import expm_multiply

pi = np.pi

# ---- One electron on a ring, quantum phonons, up to two phonons ----
# Phonon positions are measured from the electron at fixed total momentum.
sites, ring_phonon, momentum = 120, 0.7, 2*pi/3
states = [()] + [(r,) for r in range(sites)]
states += [(r, s) for r in range(sites) for s in range(r, sites)]
index = {state: i for i, state in enumerate(states)}
size = len(states)
hop_rows = [index[tuple(sorted((r-1) % sites for r in s))] for s in states]
hop = csr_matrix((np.full(size, -np.exp(-1j*momentum)),
                  (hop_rows, np.arange(size))), shape=(size, size))
rows, cols, values = [], [], []
for i, state in enumerate(states):
    if len(state) < 2:
        rows.append(index[tuple(sorted(state + (0,)))])
        cols.append(i)
        values.append(np.sqrt(state.count(0) + 1))
create = csr_matrix((values, (rows, cols)), shape=(size, size))
local_number = np.array([s.count(0) for s in states])
phonon_number = np.array([len(s) for s in states])
ring_free = hop + hop.conj().T + diags(ring_phonon*phonon_number)
ring_x = create + create.T
pair_create = create @ create
ring_x2 = pair_create + pair_create.T + diags(2*local_number + 1)
ring_energy = -2*np.cos(momentum)


def ring_decay(g, G):
    """Fit width and shift from the survival amplitude of the bare electron."""
    hamiltonian = ring_free + g*ring_x + 0.5*G*ring_x2
    hamiltonian = hamiltonian - ring_energy*identity(size)
    start = np.zeros(size, complex)
    start[0] = 1
    times = np.linspace(0, 50, 101)
    evolved = expm_multiply((-1j*hamiltonian).tocsr(), start,
                            start=0, stop=50, num=101, endpoint=True)
    amplitude = evolved[:, 0]
    late = times >= 10
    width = -np.polyfit(times[late], np.log(abs(amplitude[late])**2), 1)[0]
    phase = np.unwrap(np.angle(amplitude))
    shift = -np.polyfit(times[late], phase[late], 1)[0]
    return width, shift


def ring_dos(energy):
    return 1/(pi*np.sqrt(4 - energy**2))


g_ring, G_small, G_one, G_two = 0.1, 0.02, 0.1, 0.2
linear_width, linear_shift = ring_decay(g_ring, 0)
both_width, both_shift = ring_decay(g_ring, G_small)
quad1_width, quad1_shift = ring_decay(0, G_one)
quad2_width, quad2_shift = ring_decay(0, G_two)
linear_golden = 2*pi*g_ring**2*ring_dos(ring_energy - ring_phonon)
quad1_golden = pi*G_one**2*ring_dos(ring_energy - 2*ring_phonon)
# Tolerances cover higher powers of coupling and finite-time ripples.
assert abs(linear_width/linear_golden - 1) < 0.04
assert abs(linear_shift) < 0.05*linear_width
assert abs(quad1_width/quad1_golden - 1) < 0.06
assert abs(quad1_shift/(G_one/2) - 1) < 0.04
assert abs(quad2_shift/(G_two/2) - 1) < 0.04
assert 3.6 < quad2_width/quad1_width < 4.2
assert abs(both_width/linear_width - 1) < 0.05
assert abs((both_shift - linear_shift)/(G_small/2) - 1) < 0.05

# ---- Thermal weights from oscillator matrices ----
levels, ratio = 90, 0.8
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
x_matrix = lower + lower.T
x2_matrix = x_matrix @ x_matrix
probability = np.exp(-ratio*np.arange(levels))
probability /= probability.sum()
N_test = 1/np.expm1(ratio)
mean_x2 = probability @ np.diag(x2_matrix)


def transition_weight(matrix, change):
    total = 0.0
    for n in range(levels):
        if 0 <= n + change < levels:
            total += probability[n]*matrix[n + change, n]**2
    return total


elastic = probability @ (np.diag(x2_matrix) - mean_x2)**2
assert np.isclose(mean_x2, 2*N_test + 1, rtol=1e-9)
assert np.isclose(transition_weight(x_matrix, 1), N_test + 1, rtol=1e-9)
assert np.isclose(transition_weight(x_matrix, -1), N_test, rtol=1e-9)
assert np.isclose(transition_weight(x2_matrix, 2), 2*(N_test+1)**2, rtol=1e-9)
assert np.isclose(transition_weight(x2_matrix, -2), 2*N_test**2, rtol=1e-9)
assert np.isclose(elastic, 4*N_test*(N_test + 1), rtol=1e-9)

# ---- Rigid translation of a one-dimensional periodic potential ----
hbar2_me = sc.hbar**2/(sc.m_e*sc.e)*1e18      # eV nm^2
period, potential, reduced_k = 0.5, 5.0, 0.3
G_unit = 2*pi/period
orders = np.arange(-12, 13)
difference = orders[:, None] - orders[None, :]
V = np.where(abs(difference) == 1, -potential/2, 0.0)
V1 = 1j*G_unit*difference*V
V2 = -(G_unit*difference)**2*V
kinetic = hbar2_me/2*(G_unit*(orders + reduced_k))**2
band_energy, band_vector = np.linalg.eigh(np.diag(kinetic) + V)
first = band_vector.conj().T @ V1 @ band_vector
second = band_vector.conj().T @ V2 @ band_vector
translation_dw = 0.5*second[0, 0].real
translation_fan = np.sum(abs(first[1:, 0])**2
                         / (band_energy[0] - band_energy[1:]))
assert abs(translation_dw) > 1
assert abs(translation_dw + translation_fan) < 1e-8*abs(translation_dw)

# ---- Rough GaN-like model inputs ----
mass, phonon, energy = 0.2, 0.09, 0.20
eps_high, eps_static = 5.3, 9.5
mass_ga, mass_n = 69.7, 14.0
curvature, pair_volume = 1000.0, 0.023        # eV/nm^2, nm^3
boltzmann = sc.k/sc.e
hbar_fs = sc.hbar/sc.e*1e15                 # eV fs
charge2 = sc.e/sc.epsilon_0*1e9             # e^2/epsilon_0 in eV nm
hbar2_m = hbar2_me/mass
polar = 1/eps_high - 1/eps_static
alpha = charge2/(4*pi)*polar/np.sqrt(2*hbar2_m*phonon)
wave = np.sqrt(2*energy/hbar2_m)
scaled = energy/phonon
reduced_mass = mass_ga*mass_n/(mass_ga + mass_n)
hbar2_u = hbar2_me*sc.m_e/sc.atomic_mass


def occupation(quantum, temperature):
    return 1/np.expm1(quantum/(boltzmann*temperature))


def fan_parts(temperature):
    N = occupation(phonon, temperature)
    factor = 2*alpha*phonon/np.sqrt(scaled)
    emission = factor*(N+1)*np.arcsinh(np.sqrt(scaled-1))
    absorption = factor*N*np.arcsinh(np.sqrt(scaled))
    shift = -pi/2*alpha*phonon*(N+1)/np.sqrt(scaled)
    return emission, absorption, shift


def mean_square(quantum, temperature):
    N = occupation(quantum, temperature)
    return hbar2_u/(2*reduced_mass*quantum)*(2*N + 1)


def dw_shift(temperature):
    return 0.5*curvature*3*mean_square(phonon, temperature)


def momentum_integral(k, p2, eta=1e-7):
    """Integral d3q/(2pi)^3 q^-2 / (p2 - |k-q|^2 + i eta)."""
    p = np.sqrt(p2)
    base = p2 - k*k + 1j*eta

    def integrand(q):
        top = np.log(base - q*q + 2*k*q)
        bottom = np.log(base - q*q - 2*k*q)
        return (top - bottom)/(2*k*q)/(4*pi**2)

    cuts = [1e-6, abs(k-p), k+p, 20.0, 200.0]
    result = -2/(4*pi**2*cuts[-1])
    for left, right in zip(cuts[:-1], cuts[1:]):
        real = quad(lambda q: integrand(q).real, left, right,
                    limit=300, epsabs=1e-9)[0]
        imag = quad(lambda q: integrand(q).imag, left, right,
                    limit=300, epsabs=1e-9)[0]
        result += real + 1j*imag
    return result


def numerical_fan(temperature, offset=0.0):
    N = occupation(phonon, temperature)
    k = np.sqrt(scaled)
    total = (N+1)*momentum_integral(k, scaled - 1 + offset)
    total += N*momentum_integral(k, scaled + 1 + offset)
    return 4*pi*alpha*phonon*total


def golden_width(temperature):
    """Polar rate integrated over momentum transfer in laboratory units."""
    N = occupation(phonon, temperature)
    total = 0.0
    for final, weight in ((energy-phonon, N+1), (energy+phonon, N)):
        k_final = np.sqrt(2*final/hbar2_m)
        integral = quad(lambda q: 1/(hbar2_m*wave*q),
                        abs(wave-k_final), wave+k_final)[0]
        coupling = charge2*phonon*polar/2
        total += 2*pi*weight*coupling*integral/(4*pi**2)
    return total


for test_temperature in (300, 600):
    em, ab, real_shift = fan_parts(test_temperature)
    numerical = numerical_fan(test_temperature)
    assert abs(-2*numerical.imag/(em+ab) - 1) < 1e-3
    assert abs(numerical.real/real_shift - 1) < 1e-3
    assert abs(golden_width(test_temperature)/(em+ab) - 1) < 1e-7


def density_states(value):
    """Three-dimensional density per spin, in 1/(eV nm^3)."""
    return (2/hbar2_m)**1.5*np.sqrt(max(value, 0))/(4*pi**2)


# Count plane waves in a periodic box to test the density of states.
integers = np.arange(-40, 41)
squares = integers**2
radius2 = (squares[:, None, None] + squares[None, :, None]
           + squares[None, None, :])
count = np.count_nonzero((radius2 >= 900) & (radius2 < 1225))
box = 100.0
energy_unit = hbar2_m/2*(2*pi/box)**2
integrated_dos = quad(density_states, 900*energy_unit, 1225*energy_unit)[0]
assert abs(count/box**3/integrated_dos - 1) < 0.01

# ---- Size effects omitted from the leading result at 300 K ----
temperature = 300.0
thermal = boltzmann*temperature
N300 = occupation(phonon, temperature)
em300, ab300, fan_shift300 = fan_parts(temperature)
width300 = em300 + ab300
dw300 = dw_shift(temperature)
square_unit = hbar2_u/(2*reduced_mass*phonon)
two_phonon = 2*pi*pair_volume*3*(curvature*square_unit/2)**2*(
    2*(N300+1)**2*density_states(energy-2*phonon)
    + 2*N300**2*density_states(energy+2*phonon)
    + 4*N300*(N300+1)*density_states(energy))

deformation, stiffness_gpa, sound = 8.0, 400.0, 8000.0
stiffness = stiffness_gpa*1e9/sc.e*1e-27
hbar_sound = sc.hbar*sound/sc.e*1e9


def acoustic_integrand(q):
    quantum = hbar_sound*q
    coupling = deformation**2*quantum/(2*stiffness)
    return q*coupling/np.tanh(quantum/(2*thermal))/(hbar2_m*wave)


acoustic = 2*pi*quad(acoustic_integrand, 1e-8, 2*wave)[0]/(4*pi**2)
density_cm = 1e16
density = density_cm*1e-21
screen2 = density*charge2/(eps_static*thermal)


def impurity_width(momentum_weighted):
    def integrand(q):
        weight = q*q/(2*wave**2) if momentum_weighted else 1.0
        return weight*q/(2*wave**2)/(q*q+screen2)**2
    cut = np.sqrt(screen2)
    integral = (quad(integrand, 0, cut)[0]
                + quad(integrand, cut, 10*cut)[0]
                + quad(integrand, 10*cut, 2*wave)[0])
    return (2*pi*density*(charge2/eps_static)**2
            * density_states(energy)*integral)


impurity_total = impurity_width(False)
impurity_momentum = impurity_width(True)
gap = 3.4
nonparabolic = energy*(1-mass)**2/gap
final_occupation = (density/2*(2*pi*hbar2_m/thermal)**1.5
                    * np.exp(-(energy-phonon)/thermal))
plasmon = np.sqrt(density*charge2*hbar2_m/eps_high)
transverse = 0.07
dw_mixed = 0.5*curvature*(mean_square(phonon, temperature)
                          + 2*mean_square(transverse, temperature))
step = 0.01
fan_derivative = abs((numerical_fan(temperature, step)
                      - numerical_fan(temperature, -step))
                     / (2*step*phonon))
assert two_phonon < 0.01*width300

# ---- Printed values ----
print("RING, energies in units of hopping")
print(f"sites {sites}; phonon energy {ring_phonon:.2f}; "
      f"electron energy {ring_energy:.2f}")
print(f"linear g={g_ring:.2f}: width {linear_width:.5f}, "
      f"golden rule {linear_golden:.5f}")
print(f"linear shift {linear_shift:.6f}")
print(f"g={g_ring:.2f}, G={G_small:.2f}: width {both_width:.5f}, "
      f"shift {both_shift:.5f}")
print(f"quadratic G={G_one:.2f}: width {quad1_width:.5f}, "
      f"shift {quad1_shift:.5f}")
print(f"quadratic golden-rule width {quad1_golden:.5f}")
print(f"quadratic G={G_two:.2f}: width {quad2_width:.5f}, "
      f"shift {quad2_shift:.5f}")
print(f"width ratio on doubling G: {quad2_width/quad1_width:.3f}")
print("RIGID TRANSLATION")
print(f"period {period:.2f} nm; cosine amplitude {potential:.1f} eV; "
      f"k/(2pi/a) {reduced_k:.2f}")
print(f"DW coefficient {translation_dw:.3f} eV/nm^2")
print(f"Fan coefficient {translation_fan:.3f} eV/nm^2")
print("ROUGH GaN-LIKE MODEL")
print(f"electron energy {energy:.3f} eV; phonon {phonon:.3f} eV")
print(f"mass {mass:.2f} m_e; permittivities {eps_high:.1f}, {eps_static:.1f}")
print(f"ion masses {mass_ga:.1f}, {mass_n:.1f} u; "
      f"reduced mass {reduced_mass:.3f} u")
print(f"DW curvature {curvature:.0f} eV/nm^2; "
      f"pair volume {pair_volume:.3f} nm^3")
print(f"polar coupling alpha {alpha:.4f}; E/phonon {scaled:.4f}")
for T in (300, 600):
    em, ab, real_shift = fan_parts(T)
    width = em + ab
    print(f"T={T} K: N {occupation(phonon, T):.5f}; "
          f"mean u_x^2 {mean_square(phonon, T):.4e} nm^2")
    print(f"  emission width {1000*em:.3f} meV; "
          f"absorption width {1000*ab:.3f} meV")
    print(f"  Fan width {1000*width:.3f} meV; "
          f"lifetime {hbar_fs/width:.3f} fs")
    print(f"  Fan shift {1000*real_shift:.3f} meV; "
          f"DW shift {1000*dw_shift(T):.3f} meV")
print(f"300 K rate {1e15*width300/hbar_fs:.4e} 1/s")
print(f"false lifetime, DW added to width: {hbar_fs/(width300+dw300):.3f} fs")
print("NEGLECTED EFFECTS AT 300 K")
print(f"two-phonon width from quadratic coupling {1000*two_phonon:.5f} meV")
print(f"acoustic inputs: {deformation:.1f} eV, {stiffness_gpa:.0f} GPa, "
      f"{sound:.0f} m/s")
print(f"acoustic width {1000*acoustic:.3f} meV")
print(f"carrier and impurity density {density_cm:.1e} cm^-3")
print(f"impurity total width {1000*impurity_total:.3f} meV")
print(f"impurity momentum width {1000*impurity_momentum:.5f} meV")
print(f"band gap input {gap:.1f} eV; nonparabolicity {nonparabolic:.4f}")
print(f"final-state occupation {final_occupation:.3e}")
print(f"plasmon energy {1000*plasmon:.3f} meV")
print(f"DW shift with two modes at {transverse:.3f} eV: "
      f"{1000*dw_mixed:.3f} meV")
print(f"magnitude of Fan energy derivative {fan_derivative:.4f}")
print("verified")
```

Printed output:

```
RING, energies in units of hopping
sites 120; phonon energy 0.70; electron energy 1.00
linear g=0.10: width 0.01012, golden rule 0.01011
linear shift -0.000020
g=0.10, G=0.02: width 0.01032, shift 0.00983
quadratic G=0.10: width 0.00505, shift 0.04974
quadratic golden-rule width 0.00510
quadratic G=0.20: width 0.01961, shift 0.09801
width ratio on doubling G: 3.883
RIGID TRANSLATION
period 0.50 nm; cosine amplitude 5.0 eV; k/(2pi/a) 0.30
DW coefficient 243.324 eV/nm^2
Fan coefficient -243.324 eV/nm^2
ROUGH GaN-LIKE MODEL
electron energy 0.200 eV; phonon 0.090 eV
mass 0.20 m_e; permittivities 5.3, 9.5
ion masses 69.7, 14.0 u; reduced mass 11.658 u
DW curvature 1000 eV/nm^2; pair volume 0.023 nm^3
polar coupling alpha 0.4587; E/phonon 2.2222
T=300 K: N 0.03174; mean u_x^2 2.1184e-05 nm^2
  emission width 54.517 meV; absorption width 2.091 meV
  Fan width 56.609 meV; lifetime 11.627 fs
  Fan shift -44.879 meV; DW shift 31.777 meV
T=600 K: N 0.21271; mean u_x^2 2.8394e-05 nm^2
  emission width 64.080 meV; absorption width 14.014 meV
  Fan width 78.094 meV; lifetime 8.428 fs
  Fan shift -52.751 meV; DW shift 42.591 meV
300 K rate 8.6004e+13 1/s
false lifetime, DW added to width: 7.447 fs
NEGLECTED EFFECTS AT 300 K
two-phonon width from quadratic coupling 0.00473 meV
acoustic inputs: 8.0 eV, 400 GPa, 8000 m/s
acoustic width 0.571 meV
carrier and impurity density 1.0e+16 cm^-3
impurity total width 10.036 meV
impurity momentum width 0.02694 meV
band gap input 3.4 eV; nonparabolicity 0.0376
final-state occupation 6.324e-05
plasmon energy 3.607 meV
DW shift with two modes at 0.070 eV: 39.863 meV
magnitude of Fan energy derivative 0.2100
verified
```
